# Regular-Solution Interaction Parameter from Lattice Mismatch in Semiconductor Alloys

## The decision that depends on this result

A calculation of alloy deposition has to decide whether the solid may be treated as one phase at the growth temperature, and which activity coefficients enter the vapour–solid equilibrium. Both depend on the interaction parameter $\Omega$. If no mixing data exist for a pair of compounds, $\Omega$ can be estimated from lattice constants by

$$
\Omega_0=\frac{35}{8}\,K\,\frac{(\Delta a)^2}{\bar a^{9/2}} . \tag{1}
$$

Here $\Delta a$ is the difference of the two lattice constants, $\bar a$ is their mean and $K$ is a cohesive constant. The formula is the leading term for small mismatch, and it requires the same $K$ for both compounds and for their alloy. The second condition is the more delicate one: in the example below, a 12 % difference in $K$, interpolated linearly across the alloy, removes the whole interaction.

## Model and conventions

Consider two compounds AC and BC of the same crystal structure and their random alloy A$_{1-x}$B$_x$C. Atoms A and B share one sublattice, so each formula unit has one mixing site. All energies are per formula unit. Take $a_A<a_B$ and define

$$
\Delta a=a_B-a_A,\qquad \bar a=\frac{a_A+a_B}{2},\qquad \delta=\frac{\Delta a}{\bar a}.
$$

Two assumptions define the model.

1. The enthalpy relative to free atoms is $H=-Ka^{-5/2}$, with one positive $K$. The cohesive energy is $-H$. This is an empirical scaling between materials, each at its own equilibrium lattice constant, and cohesive energies follow it only roughly: the two values used below, 6.5 eV at 0.57 nm and 6.2 eV at 0.61 nm, correspond to an exponent of 0.7 rather than 5/2.
2. Vegard's law holds: $a(x)=(1-x)a_A+xa_B$.

The interaction parameter is defined by $H_{\rm mix}=\Omega\,x(1-x)$, where $H_{\rm mix}$ is the alloy enthalpy minus that of the separate compounds in the same proportions. Positive $\Omega$ opposes mixing. In a strictly regular solution $\Omega$ does not depend on $x$; here that has to be examined.

## The mixing enthalpy and its bounds

The alloy and the separate compounds contain the same atoms, so the free-atom reference energies cancel. With $f(a)=a^{-5/2}$,

$$
\begin{aligned}
H_{\rm mix}&=-Kf(a(x))-\left[-(1-x)Kf(a_A)-xKf(a_B)\right]\\
&=K\left[(1-x)f(a_A)+xf(a_B)-f(a(x))\right].
\end{aligned} \tag{2}
$$

The first two terms in the bracket are the height, at $a(x)$, of the chord joining the endpoints of the curve $f$. The mixing enthalpy is therefore $K$ times the gap between chord and curve. Since

$$
f'(a)=-\frac52a^{-7/2},\qquad f''(a)=\frac{35}{4}a^{-9/2}>0,
$$

the curve lies below its chord and $H_{\rm mix}>0$ for $0<x<1$. Curvature, not slope, produces the interaction: a cohesive energy linear in $a$ would give none.

The gap can be written without a series. Let $p(t)$ be the chord, fix $a=a(x)$ inside the interval, and form

$$
\phi(t)=f(t)-p(t)-c\,(t-a_A)(t-a_B),
$$

with $c$ chosen so that $\phi(a)=0$. Then $\phi$ vanishes at $a_A$, $a$ and $a_B$. Its derivative vanishes between each neighbouring pair of zeros, so $\phi''$ vanishes at some $\xi$ between $a_A$ and $a_B$. Because $p''=0$, this means $f''(\xi)-2c=0$, or $c=f''(\xi)/2$. The condition $\phi(a)=0$ now gives

$$
p(a)-f(a)=\frac{f''(\xi)}{2}(a-a_A)(a_B-a).
$$

Vegard's law supplies $a-a_A=x\Delta a$ and $a_B-a=(1-x)\Delta a$. Hence

$$
H_{\rm mix}=x(1-x)\,\frac{35}{8}\,\frac{K(\Delta a)^2}{\xi^{9/2}} . \tag{3}
$$

The position $\xi$ depends on $x$, but it stays between the two lattice constants. Within the model, at any mismatch,

$$
\frac{35}{8}\frac{K(\Delta a)^2}{a_B^{9/2}}<\Omega(x)<\frac{35}{8}\frac{K(\Delta a)^2}{a_A^{9/2}} . \tag{4}
$$

Replacing $\xi$ by $\bar a$ gives equation (1). The error of that replacement follows from an expansion.

## Leading law and composition dependence

Let $u=x-\tfrac12$. The alloy lattice constant is $\bar a(1+u\delta)$, and the endpoints are $\bar a(1\mp\delta/2)$. The binomial series is

$$
(1+t)^{-5/2}=1-\frac52t+\frac{35}{8}t^2-\frac{105}{16}t^3+\frac{1155}{128}t^4+\cdots
$$

Insert it in equation (2). The term in $t^m$ is multiplied by $\delta^mD_m$, where

$$
D_m=\left(\tfrac12-u\right)\left(-\tfrac12\right)^m+\left(\tfrac12+u\right)\left(\tfrac12\right)^m-u^m .
$$

The first values are

$$
\begin{aligned}
D_0&=0,\qquad D_1=u-u=0,\\
D_2&=\tfrac14-u^2=x(1-x),\\
D_3&=\tfrac{u}{4}-u^3=x(1-x)\,u,\\
D_4&=\tfrac1{16}-u^4=x(1-x)\left(\tfrac14+u^2\right).
\end{aligned}
$$

Constant and linear terms cancel because linear interpolation reproduces them. The quadratic term is the first survivor, which is why the interaction starts with the square of the mismatch. Dividing by $x(1-x)$,

$$
\Omega(x)=K\bar a^{-5/2}\left[\frac{35}{8}\delta^2-\frac{105}{16}u\delta^3+\frac{1155}{128}\left(\frac14+u^2\right)\delta^4+\cdots\right].
$$

The first term is equation (1), since $\bar a^{-5/2}\delta^2=(\Delta a)^2\bar a^{-9/2}$. Factoring it out gives

$$
\frac{\Omega(x)}{\Omega_0}=1-\frac32u\delta+\frac{33}{16}\left(\frac14+u^2\right)\delta^2+O(\delta^3). \tag{5}
$$

The alloy is thus strictly regular only at leading order. The linear correction makes $\Omega$ larger on the side of the compound with the smaller lattice constant, where $f$ is more strongly curved. It vanishes at $x=\tfrac12$, where the relative correction is $33\delta^2/64$.

The exponent $9/2$ refers to a change of $\bar a$ at fixed $\Delta a$. If both lattice constants are multiplied by a common factor, $\delta$ stays fixed and $\Omega$ varies as $\bar a^{-5/2}$, like the cohesive energy itself. For a cohesive energy $Ka^{-n}$ with $n>0$, the quadratic coefficient is $n(n+1)/2$, and the same steps give

$$
\Omega_0=\frac{n(n+1)}2\,K\,\frac{(\Delta a)^2}{\bar a^{\,n+2}} .
$$

## Stability of the unstrained alloy

For random occupation of the mixing sites, the free energy of mixing is

$$
G=H_{\rm mix}+k_BT\left[x\ln x+(1-x)\ln(1-x)\right].
$$

Short-range order and changes of vibrational entropy are left out. A homogeneous alloy is unstable against small composition fluctuations where $G''<0$, with primes denoting derivatives in $x$. The chord in equation (2) is linear in $x$ and drops out of $H_{\rm mix}''$. Since $a'(x)=\Delta a$,

$$
G''=-\frac{35}{4}\frac{K(\Delta a)^2}{a(x)^{9/2}}+\frac{k_BT}{x(1-x)} . \tag{6}
$$

Setting $G''=0$ gives the spinodal temperature

$$
k_BT_s(x)=x(1-x)\,\frac{35}{4}\frac{K(\Delta a)^2}{a(x)^{9/2}} . \tag{7}
$$

At $x=\tfrac12$ this equals $\Omega_0/2$ without further approximation, because $a(\tfrac12)=\bar a$. The maximum lies slightly to one side. In units of the midpoint value,

$$
\frac{T_s}{T_s(1/2)}=(1-4u^2)(1+u\delta)^{-9/2}\simeq1-4u^2-\frac92u\delta .
$$

The derivative $-8u-\tfrac92\delta$ vanishes at $u=-\tfrac9{16}\delta$. The leading neglected terms, proportional to $u^2\delta^2$ and $u^3\delta$, are then of order $\delta^4$. Substitution gives the height

$$
1-\frac{81}{64}\delta^2+\frac{81}{32}\delta^2=1+\frac{81}{64}\delta^2 .
$$

Above this maximum $G$ is convex at every composition, so no separation into two unstrained phases lowers the free energy. The maximum is the critical temperature of the model.

## Worked example

The parameters are rough values in the regime of InGaAs: $a_A=0.57$ nm, $a_B=0.61$ nm, and a cohesive energy of 6.5 eV for the first compound. The growth temperature is 900 K. Then $\bar a=0.590$ nm, $\Delta a=0.040$ nm and $\delta=0.0678$. The constant is

$$
K=6.5\times0.57^{5/2}=1.594\ \text{eV nm}^{5/2},
$$

and the law gives

$$
\Omega_0=\frac{35}{8}\times\frac{1.594\times0.040^2}{0.590^{9/2}}=0.120\ \text{eV}=11.6\ \text{kJ/mol}.
$$

Equation (4) confines $\Omega(x)$ to the range from 0.103 to 0.140 eV. Evaluating equation (2) directly gives 0.1253, 0.1202 and 0.1155 eV at $x=0.1$, 0.5 and 0.9. Equation (5) accounts for this slope: at $x=0.1$ its factor is $1+0.0407+0.0039=1.0446$, hence 0.1253 eV. A constant $\Omega_0$ is therefore within about 5 % of the model's own value at these compositions, far closer than the input assumptions deserve.

At the midpoint the mixing enthalpy is 0.030 eV, and the spinodal temperature is $\Omega_0/(2k_B)=696$ K. The critical temperature is 700 K, at $x=0.46$. At 900 K, $k_BT=0.0776$ eV and

$$
G''(\tfrac12)=4\times0.0776-2\times0.1199=0.070\ \text{eV}>0 .
$$

The model alloy is miscible at growth. Because $T_s(\tfrac12)$ scales as $(\Delta a)^2$ at fixed $K$ and $\bar a$, the midpoint would become unstable at 900 K for $\Delta a=0.040\sqrt{900/696}\simeq0.045$ nm. This threshold applies to unstrained material and inherits the common-$K$ assumption.

The activity coefficient shows what $\Omega$ does in a deposition calculation. The excess chemical potential of BC is $H_{\rm mix}+(1-x)H_{\rm mix}'$. For constant $\Omega$ it equals

$$
\Omega x(1-x)+(1-x)\Omega(1-2x)=\Omega(1-x)^2 .
$$

Thus $\gamma_B=\exp[\Omega(1-x)^2/k_BT]$. For dilute BC at 900 K the exponent is $0.1199/0.0776=1.55$, and $\gamma_B\simeq4.7$. An error in $\Omega$ enters through this exponential. The composition dependence alone shows it: in the dilute limit the excess chemical potential is $\Omega(0)$, which equation (5) at $u=-\tfrac12$ puts at 0.127 eV, so the model's own value is $\gamma_B\simeq5.1$. These values hold for unstrained or lattice-matched solid. In a coherent layer on a substrate matched to $x_0$, the strain energy $MV\delta^2(x-x_0)^2$ derived below adds $MV\delta^2[(x-x_0)^2+2(1-x)(x-x_0)]$ to the chemical potential of BC. For $x=0.2$ and $x_0=0$ this is 0.053 eV, and it raises $\gamma_B$ from 2.7 to 5.3.

## When the cohesive constants differ

Let the compounds have constants $K_A$ and $K_B$, and suppose that $K$ varies linearly with $x$ in the alloy. This interpolation is a further assumption. Write $\bar K=(K_A+K_B)/2$ and $\Delta K=K_B-K_A$. At the midpoint,

$$
\begin{aligned}
H_{\rm mix}&=\frac12\left(\bar K-\frac{\Delta K}{2}\right)f(a_A)+\frac12\left(\bar K+\frac{\Delta K}{2}\right)f(a_B)-\bar Kf(\bar a)\\
&=\bar K\left[\frac{f(a_A)+f(a_B)}2-f(\bar a)\right]+\frac{\Delta K}{4}\left[f(a_B)-f(a_A)\right].
\end{aligned}
$$

The first bracket is the gap already found. In the second, $f(a_B)-f(a_A)\simeq f'(\bar a)\Delta a=-\tfrac52\Delta a\,\bar a^{-7/2}$. Multiplication by 4 gives

$$
\Omega\simeq\frac{35}{8}\frac{\bar K(\Delta a)^2}{\bar a^{9/2}}-\frac52\frac{\Delta K\,\Delta a}{\bar a^{7/2}} . \tag{8}
$$

The magnitude of the second term relative to the first is $\tfrac47(|\Delta K|/\bar K)/\delta$. At fixed drift of $K$ this ratio grows as the mismatch shrinks. A small $\delta$ is therefore not enough for equation (1); one also needs $|\Delta K|/\bar K\ll7\delta/4$. If the compound with the larger lattice constant has the larger $K$, the drift lowers $\Omega$. With the opposite sign it raises $\Omega$.

In the example, a common $K$ predicts a cohesive energy of 5.49 eV for the second compound. A rough independent value for InAs is 6.2 eV. It corresponds to $K_B=1.80$ eV nm$^{5/2}$ and a drift of 12.2 %, while equation (8) cancels at $7\delta/4=11.9$ %. The two terms are $0.128$ and $-0.131$ eV, and direct evaluation gives $\Omega=-0.004$ eV. The sign of this remainder has no significance: a change of 0.1 eV in a cohesive energy would outweigh it.

This comparison determines how the law should be used. $K$ is best treated as an effective constant, fitted to mixing data within a family of related alloys and then used to transfer $\Omega$ between its members. The transfer is approximate: relaxed Keating valence-force-field energies correspond to $K$ between about 1.6 and 1.9 eV nm$^{5/2}$ for Ga and In phosphide, arsenide and antimonide alloys, but only about 1.05 eV nm$^{5/2}$ for GaN–InN, so a $K$ fitted to arsenides should not be carried over to nitrides. Separate cohesive energies do not validate the common-$K$ assumption here, and inserting them in equation (8) does not make a reliable prediction, since the result is a small difference of large terms that also depends on how $K$ is interpolated: with $\ln K$ linear in $x$ the same inputs give $+0.044$ eV instead of $-0.004$ eV.

## Departure from Vegard's law

Suppose the lattice constant is $a(x)-bx(1-x)$, with $a(x)$ still the linear value. To first order in $b$, the alloy enthalpy $-Ka^{-5/2}$ changes by

$$
\frac52Ka^{-7/2}\times\left[-bx(1-x)\right].
$$

Division by $x(1-x)$ and evaluation at the midpoint give

$$
\Delta\Omega=-\frac52\frac{Kb}{\bar a^{7/2}} .
$$

Positive $b$ contracts the alloy and, under the scaling assumption, binds it more strongly. A chosen bowing of $b=0.0002$ nm shifts $\Omega$ by $-0.005$ eV, about 4 % of $\Omega_0$. At the midpoint this bowing moves the lattice constant by just $b/4=0.00005$ nm. Within the model the sensitivity arises because the bowing acts on the slope of $-Ka^{-5/2}$, whereas $\Omega_0$ comes from its curvature. It is a property of the scaling assumption and should not be applied as a correction for a measured bowing. The energy of a real alloy is stationary at its own lattice constant: straining it by 0.00005 nm changes $\Omega$ by only about $3\times10^{-6}$ eV with the stiffnesses of the next section. A Keating valence-force-field model of GaAs–InAs has $b\approx0.005$ nm together with $\Omega\approx0.13$ eV, whereas the formula above would subtract about 0.13 eV for that bowing.

## Why the law is not an elastic energy

The function $-Ka^{-5/2}$ has a nonzero slope everywhere, so it cannot describe one compound strained about its equilibrium. The elastic problem can be estimated separately. Assume that both compounds have the same cubic stiffnesses $C_{11}$ and $C_{12}$, and force each uniformly to the alloy lattice constant. A uniform strain $e$ costs, per volume,

$$
\frac12(3C_{11}+6C_{12})e^2=\frac92Be^2,\qquad B=\frac{C_{11}+2C_{12}}3 .
$$

To leading order the strains are $x\delta$ in AC and $-(1-x)\delta$ in BC. Their weighted mean square is

$$
(1-x)x^2\delta^2+x(1-x)^2\delta^2=x(1-x)\delta^2 .
$$

A zinc-blende cube contains four formula units, so the volume of one is $V=\bar a^3/4$, and the interaction parameter of this construction is $\tfrac92BV\delta^2$. With rough stiffnesses $C_{11}=100$ GPa and $C_{12}=50$ GPa, $B=66.7$ GPa. With $V=0.0513$ nm$^3$ the result is 0.44 eV, 3.7 times $\Omega_0$. The construction gives the atoms no freedom to adjust their individual bond lengths. When they are allowed to relax, a Keating valence-force-field model with the same stiffnesses and lattice constants lowers the result to about 0.13 eV, close to $\Omega_0$. Relaxed bond strain can therefore account for a mixing enthalpy of this size, even though the function $-Ka^{-5/2}$ is not itself an elastic energy. Neither elastic value should be added to equation (1), because all are estimates of the same mixing enthalpy.

## Coherent epitaxial layers

Coherency is a different matter: it is an additional constraint on regions of different composition. Consider flat (001) layers held to the in-plane lattice constant of composition $x_0$. A layer of composition $x$ has in-plane strain $\varepsilon=-\delta(x-x_0)$ and is free to relax along the normal. Its energy density is

$$
w=(C_{11}+C_{12})\varepsilon^2+2C_{12}\varepsilon\varepsilon_z+\frac12C_{11}\varepsilon_z^2 .
$$

The condition $\partial w/\partial\varepsilon_z=0$ gives $\varepsilon_z=-2C_{12}\varepsilon/C_{11}$. Substitution yields

$$
w=M\varepsilon^2,\qquad M=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}} .
$$

Per formula unit the cost is $MV\delta^2(x-x_0)^2$, which adds $2MV\delta^2$ to $G''$. At the midpoint the stability condition becomes

$$
4k_BT-2\left(\Omega_0-MV\delta^2\right)>0 . \tag{9}
$$

Here $M=100$ GPa and $MV\delta^2=0.147$ eV, so the effective interaction is $0.120-0.147=-0.027$ eV. The conclusion extends to other compositions, provided the layer fluctuates about the composition $x_0$ to which it is lattice-matched: the chemical part of $G''$ in equation (6) is never more negative than $-2\times0.140$ eV, twice the upper bound in equation (4), while coherency adds $2MV\delta^2$. With the local volume $a^3/4$ and the local mismatch $\Delta a/a$, $MV\delta^2$ becomes $Ma(\Delta a)^2/4$. This is smallest at $a_A$, where it equals 0.142 eV. With these inputs, such a layer is therefore stable at any temperature against small composition fluctuations along the growth direction, but the margin at the smallest lattice constant is only about 2 %, far less than the uncertainty of the rough stiffnesses. Its location comes from using one $M$ for both compounds; GaAs is stiffer than InAs, which moves the smallest margin to the InAs side. Equation (9) does not cover lateral composition waves. In the bulk a wave along [100] costs the same $MV\delta^2$, while other directions such as [110] depend on $C_{44}$; near a free surface the waves relax partly even in a flat layer without dislocations. For these stiffnesses the surface mode along [100] costs one third of $MV\delta^2$, independently of $C_{44}$, and it is softer than the mode along [110] when $C_{44}>(C_{11}-C_{12})/2$, as in GaAs and InAs, so the effective interaction is about $0.120-0.049=0.071$ eV and the mode is unstable below roughly 410 K. This lies below the growth temperature but is not stability at any temperature. The unstrained criterion applies only when the strain is relieved completely, for example by dislocations. Atomic ordering is not covered either. In a Keating valence-force-field model with these inputs at $x=\tfrac12$, (001) superlattices with one to eight monolayers of each compound lie above the random alloy, at 34 to 37 meV against 32 meV per formula unit, but chalcopyrite order lies about 10 meV below it. The coherent random alloy is therefore not the lowest state at low temperature; a mean-field estimate puts that ordering near 200 K, far below growth. Surface roughening and growth kinetics are outside this model.

## Comparison with InGaAs and implementation

The lattice constants, stiffnesses and growth temperature used here are typical in rough size for InGaAs. The rounding matters at the level of a few per cent: with 0.5653 nm, 0.6058 nm and 6.52 eV the model gives $\Omega(\tfrac12)=0.125$ eV and a critical temperature near 730 K, so the verdict of miscibility at 900 K does not carry over safely to growth near 750 K. Interaction parameters used for this alloy are positive and roughly 0.1 eV, so $\Omega_0=0.12$ eV is of the right size. A single alloy tests only this size, not the scaling with mismatch or mean lattice constant. Nor does the agreement confirm the common-$K$ premise: the separate cohesive energies break that premise and move the estimate from 0.12 eV to nearly zero.

Three conventions matter in code.

- $K$ and $\Omega$ must refer to one formula unit if the entropy is counted per mixing site. A cohesive energy per atom must first be doubled for these compounds.
- The value of $K$ depends on the length unit. Changing from nanometres to ångströms multiplies it by $10^{5/2}$.
- For very small $\delta$, equation (2) subtracts nearly equal numbers to obtain a result of order $\delta^2$. Equation (5) avoids that loss of digits.

The numerical output below lists the values to more digits than the rough inputs justify; the extra digits serve for checking an implementation.

## Values computed for the example and the checks

```
INPUTS (rough or chosen)
lattice constant a_A = 0.57 nm
lattice constant a_B = 0.61 nm
cohesive energy of A = 6.5 eV per formula unit
growth temperature = 900 K
MAIN RESULT
mean lattice constant = 0.590 nm
difference of lattice constants = 0.040 nm
relative mismatch delta = 0.06780
K = 1.5944 eV nm^2.5
cohesive energy of B from common K = 5.486 eV
Omega, leading law = 0.11991 eV = 11.57 kJ/mol
Omega, direct, x=0.1 = 0.12527 eV
Omega, direct, x=0.5 = 0.12020 eV
Omega, direct, x=0.9 = 0.11549 eV
lower bound on Omega = 0.10321 eV
upper bound on Omega = 0.14004 eV
mixing enthalpy at x=0.5 = 0.03005 eV
local exponent of difference = 2.0047
local exponent of mean = -4.5047
STABILITY
spinodal temperature at x=0.5 = 695.8 K
critical temperature = 699.8 K
critical composition x = 0.4620
k_B T at growth = 0.07756 eV
free-energy curvature, growth, x=0.5 = 0.0704 eV
NEGLECTED EFFECTS
independent cohesive energy of B = 6.2 eV (rough)
K of B from that energy = 1.8018 eV nm^2.5
relative drift of K = 12.22 %
drift that cancels Omega = 11.86 %
square term with mean K = 0.12771 eV
drift term = -0.13149 eV
Omega with drift, direct, x=0.5 = -0.00387 eV
Vegard bowing b = 0.0002 nm (chosen)
shift of Omega by bowing = -0.00505 eV
C11 = 100 GPa, C12 = 50 GPa (rough)
bulk modulus = 66.7 GPa
biaxial modulus (001) = 100.0 GPa
volume per formula unit = 0.05134 nm^3
Omega from unrelaxed strain = 0.4419 eV
coherency term M V delta^2 = 0.1473 eV
Omega minus coherency term = -0.0274 eV
```
